Effective mass and the conductance of an open ballistic mode

**1. Two wrong estimates**

For a wire of length L holding n electrons per unit length, with scattering time τ, the Drude conductance is

G_Drude = n e² τ / (m L).

Let the scattering disappear. Then τ grows without limit and so does G_Drude, which suggests that a perfect wire has no resistance. The formula also says that a mass three times smaller gives a conductance three times larger. Both conclusions fail for a short channel that electrons cross without scattering.

A second estimate goes wrong more quietly. Light electrons move faster at a given kinetic energy, so one expects them to carry more current. This counts the speed and forgets the number of electrons that the voltage sets in motion. In one dimension that number falls as the speed rises, and the two changes cancel.

**2. Setting and statement**

A uniform wire joins two large reservoirs, source and drain. Transverse confinement gives the electrons discrete modes. Mode n has energy E(k), where k is the wave number along the wire, and its lowest energy is E_n. We assume:

- independent electrons and no magnetic field, so each k holds two spin states;
- no scattering in the wire, and contacts that do not reflect electrons leaving it;
- a small voltage V, measured between the reservoirs.

We take e > 0 and count current along the electron flow. Reversing this convention changes the sign of I and V together and leaves G = I/V unchanged. The electrochemical potentials are

μ_S = μ + eV/2,  μ_D = μ − eV/2.

With f(E) = 1/[1 + exp((E − μ)/k_BT)], the result to be shown is

G_n = (2e²/h) f(E_n)

for a mode whose energy rises steadily with |k| and has no upper edge near or below μ. Section 6 treats other shapes. When μ lies many k_BT above E_n, the mode is open and G_n tends to 2e²/h. The mass does not appear at given μ − E_n.

**3. Velocity and density of states**

A wave packet is a sum of waves with phase kx − E(k)t/ħ. Its centre lies where waves of neighbouring k agree in phase, so the derivative of the phase with respect to k vanishes there:

x − (1/ħ)(dE/dk) t = 0.

The packet therefore moves with the group velocity

v = (1/ħ) dE/dk.

To count states, close a length L of wire into a ring. The wave must repeat after L, so k = 2πj/L with integer j, and neighbouring values are 2π/L apart. An interval dk holds L dk/(2π) values of k and, with spin, twice as many states. Per unit length this is

2 dk/(2π) = dk/π.

Consider states with v > 0 on a stretch where E rises steadily with k. There dk = dE/(ħv). The density of right-moving states per unit energy and length is

g = (1/π)(dk/dE) = 1/(πħv) = 2/(hv),

because πħ = h/2. Left-movers are not included in g. The product is

v g = 2/h.

For a parabolic band, E = E_n + ħ²k²/(2m), the two factors are

v = √[2(E − E_n)/m],
g = (2/h) √[m/(2(E − E_n))].

Tripling m at fixed E − E_n divides v by √3 and multiplies g by √3. The general derivation did not use the parabola, so the cancellation also holds where the mass varies with energy.

**4. From states to conductance**

An electron moving right in a wire without scattering must have come from the source. Right-movers are therefore occupied according to f_S, the Fermi function with μ_S, and left-movers according to f_D. In an interval dE, right-movers carry the current e v g f_S dE = (2e/h) f_S dE. Left-movers carry (2e/h) f_D dE the other way. The net current is

I = (2e/h) ∫ (f_S − f_D) dE,

taken from E_n upward.

For small V, shifting μ by +eV/2 has the same effect on f as shifting E by −eV/2:

f_S = f(E − eV/2) ≈ f − (eV/2) df/dE,
f_D = f(E + eV/2) ≈ f + (eV/2) df/dE.

The difference is f_S − f_D ≈ eV(−df/dE). The terms in V² are equal in both lines and cancel, so the first correction is of order V³. Hence

G_n = I/V = (2e²/h) ∫ (−df/dE) dE
  = (2e²/h) [f(E_n) − f(∞)]
  = (2e²/h) f(E_n).

If μ equals E_n, the mode contributes half of 2e²/h. If μ lies many k_BT below E_n, its contribution is exponentially small.

The occupations f_S and f_D do not change along the perfect wire, so the electron density has no gradient in it. The finite resistance belongs to the connection between wide reservoirs and a wire with few modes. This is why the voltage must be specified as the one between the reservoirs.

**5. What is held fixed**

Mass independence was shown at fixed μ − E_n. Suppose instead that the electron density n in one parabolic mode is fixed. At low temperature the states are filled from −k_F to k_F, so n = 2k_F/π. The mode is open and again gives 2e²/h.

In the dilute limit the outcome differs. Put z = exp[(μ − E_n)/k_BT], much smaller than 1, so that f ≈ z exp[−ħ²k²/(2mk_BT)]. Summing over both directions,

n = (z/π) ∫ exp[−ħ²k²/(2mk_BT)] dk
 = (z/π) √(2πmk_BT)/ħ
 = (2z/h) √(2πmk_BT).

Since G_n = (2e²/h)z in this limit,

G_n = e² n / √(2πmk_BT).

At fixed dilute density, a lighter mass does give a larger conductance, in proportion to 1/√m. There is no conflict with section 4: holding n fixed while lowering m requires a larger z.

**6. Bands of other shapes**

Each stretch of E(k) with v > 0 contributes separately. If its energy runs from E_a up to E_b, the integral of −df/dE gives f(E_a) − f(E_b). A band with a bottom and a top thus has

G = (2e²/h) [f(bottom) − f(top)].

A completely filled band carries no net current, as this formula requires.

Now take E = (k² − 1)² in dimensionless units. It has minima of energy 0 at k = ±1 and a hump of energy 1 at k = 0. The velocity is positive for −1 < k < 0, where E runs from 0 to 1, and for k > 1, where E rises from 0 without limit. Therefore

G = (2e²/h) {[f(0) − f(1)] + f(0)} = (2e²/h) [2f(0) − f(1)].

Below the hump, one energy band supplies two modes; above it, one. Direct sums of velocity times occupation over k, with k_BT = 0.02 and a bias of 0.001, gave 2.0000 units of 2e²/h at μ = 0.5 and 1.0000 at μ = 1.5. The same sum for a parabola with its bottom at 0 and μ = 0.01 gave 0.6225, equal to f(0) to the digits shown.

**7. Imperfect transmission**

Let an obstacle transmit a fraction T(E) of the electrons arriving from the source and T′(E) of those from the drain. With one mode on each side, the scattering matrix contains two reflection amplitudes r, r′ and two transmission amplitudes s, s′. Conservation of particles makes this matrix unitary. Its first column gives |r|² + |s|² = 1, and its first row gives |r|² + |s′|² = 1. Hence T = |s|² = |s′|² = T′, and

I = (2e/h) ∫ T(E)(f_S − f_D) dE.

A chain of sites offers a check in which neither v nor g is supplied. Set ħ and the site spacing to 1, and let electrons hop between neighbours with amplitude −J. Then E = −2J cos k, which near its bottom is −2J + Jk². Comparison with k²/(2m) gives m = 1/(2J), so halving J doubles the mass there.

Add an energy u at site 0. Let the wave be exp(ikj) + r exp(−ikj) on the left and s exp(ikj) on the right. Continuity at site 0 requires 1 + r = s. The amplitudes next to it are then

ψ₁ = s exp(ik),
ψ₋₁ = exp(−ik) + (s − 1) exp(ik) = s exp(ik) − 2i sin k.

The equation at site 0, E s = u s − J(ψ₁ + ψ₋₁), becomes

−2J s cos k = u s − 2J s exp(ik) + 2iJ sin k.

With v = 2J sin k this reduces to s(iv − u) = iv, so

T = |s|² = v²/(v² + u²).

A chain of 600 sites was prepared in thermal equilibrium with its left half lowered and its right half raised by 0.05. This filled the left half higher above its own band bottom. The energy step of 0.1 was then removed and the Schrödinger equation followed. With k_BT = 0.03 and μ 0.7 above the band bottom, the current at the centre, averaged over times 100 to 250, was 1.0000 in units of bias/h per spin, both for J = 1 and for J = 0.5. With J = 1 and u = 1 it was 0.6968, the value given by the integral with T(E).

**8. A constriction in GaAs**

Take a channel of width W = 30 nm and length 100 nm in a GaAs electron gas, with m = 0.067 m₀, μ = 11.0 meV above the channel floor, temperature 4 K and V = 0.1 mV. For hard walls the transverse wave must vanish at both sides, so its wave number is nπ/W and

E_n = ħ²π²n²/(2mW²).

This gives E₁ = 6.24 meV and E₂ = 24.94 meV. Only the first mode is open, with μ − E₁ = 11.0 − 6.24 = 4.76 meV. At that energy

v = 1.582 × 10⁵ m/s,
g = 0.00306 per meV and nm.

Treat the Fermi functions first as sharp steps, as at zero temperature. The bias window is then 0.1 meV wide, and the excess of right-movers is

δn = 0.00306 × 0.1 per nm ≈ 0.306 per μm,

and the current is

I = e v δn = (1.602 × 10⁻¹⁹ C)(1.582 × 10⁵ m/s)(3.058 × 10⁵ /m)
 = 7.75 nA.

The direct route gives the same: 77.48 μS × 0.1 mV = 7.75 nA.

Now keep the width, μ and V, and make the mass three times larger, 0.201 m₀. This is a fictitious material for comparison. Each E_n falls to a third, and two modes are open:

- mode 1: v = 1.250 × 10⁵ m/s, δn = 0.387 per μm;
- mode 2: v = 0.686 × 10⁵ m/s, δn = 0.705 per μm.

Each carries 7.75 nA. The excess densities come from counting the states of a ring 0.1 m long that lie in the bias window. The heavier material conducts twice as well here because it has two open modes. The mass has changed their number, while the contribution of each stays the same.

At 4 K, k_BT = 0.345 meV. The second heavy mode has μ − E₂ = 2.69 meV, or 7.8 k_BT, and the sum over modes is 1.9996 units of 2e²/h. For the GaAs mass the sum is 1.0000. At 300 K and the same μ it is 1.0981, but this is no longer one open mode: k_BT is about 26 meV, and the first three modes contribute roughly 0.55, 0.37 and 0.15. The closeness to 1 is accidental.

**9. Reflection and scattering**

A real constriction widens towards its ends. Suppose the mode edge falls as E_n[1 − (2x/L)²]. Equating the fall to ½mω²x² gives ω = √(8E_n/m)/L. The electron passes over an inverted parabola. With energies in ħω and lengths in √(ħ/mω), its Hamiltonian is H = (p² − x²)/2, and ε = (μ − E_n)/(ħω).

Define Q = (p + x)/√2 and P = (p − x)/√2. Then [Q, P] = i and H = (QP + PQ)/2. Classically Q grows as exp(t) and P decays as exp(−t). An electron arriving from the left has large positive P. It leaves to the right if Q > 0 and to the left if Q < 0. As a function of P, where Q = i d/dP, the equation Hφ = εφ reads

i(P dφ/dP + φ/2) = εφ,

with the solution φ = P^(−1/2 − iε) for P > 0. For arrival from the left alone, φ = 0 for P < 0. Fourier transformation to Q gives

∫₀^∞ P^(−1/2 − iε) exp(iPQ) dP = Γ(½ − iε) (−iQ)^(−1/2 + iε).

For Q > 0, −i = exp(−iπ/2) contributes a factor of modulus exp(πε/2). For Q < 0 the modulus is exp(−πε/2). The ratio of transmitted to reflected probability is therefore exp(2πε), and

T = 1/[1 + exp(−2πε)].

For the GaAs mode ħω = 2.38 meV and ε = 2.0, so a parabola continued without end would reflect a fraction 3.5 × 10⁻⁶ at energy μ, and about 2 × 10⁻⁵ on thermal average at 4 K. In a constriction the mode edge levels off, and the fraction depends on how it does so. The smooth profile E₁/cosh²(2x/L), which has the same curvature at its top, reflects about 2 × 10⁻⁵ at energy μ and 5 × 10⁻⁵ on thermal average at 4 K; a parabola that stops abruptly at the floor reflects about 9 × 10⁻⁵ at energy μ and 6 × 10⁻⁴ on thermal average. Reflections from its two ends interfere, so for other lengths between 80 and 120 nm the fraction at energy μ can reach about 3 × 10⁻³. All these values are small here, but they all describe gradually widening ends. A channel of constant 30 nm width with hard walls, joined abruptly to a gas about 300 nm wide, loses about 2 % of its conductance to reflection at its ends when L = 100 nm, and up to roughly 5 % at energy μ for other lengths between 80 and 120 nm.

Random backscattering matters more. Let F₊ and F₋ be the right-going and left-going particle flows, and λ the mean distance between reversals, with interference neglected. The net flow j = F₊ − F₋ is constant, and dF₊/dx = −j/λ. No electrons enter from the far end, so F₊(L) = j and F₊(0) = j + jL/λ. Hence

T = F₊(L)/F₊(0) = λ/(λ + L).

Reversals occur at the rate v/λ, and each removes twice the electron's momentum. Momentum thus decays at the rate 2v/λ = 1/τ, which gives λ = 2vτ. We estimate τ from the mobility of the wide electron gas, although scattering in the channel may differ.

**10. Beside real devices**

Let the floor of the wide gas lie level with that of the channel. Its states are then filled up to k_F with ħ²k_F²/(2m) = μ, and its density is k_F²/(2π) = mμ/(πħ²), about 3.1 × 10¹¹ cm⁻². For its mobility at 4 K we take 10⁶ cm²/Vs, a rough value for a clean GaAs structure. This gives τ ≈ 38 ps, λ ≈ 12 μm and T ≈ 0.99. The wide gas has about 20 Ω per square, and five squares in series, an assumed geometry, add about 100 Ω to the 12,906 Ω of the mode. Together these effects lower the conductance to about 0.98 × 2e²/h, roughly 2 % below the ideal value, provided the ends widen smoothly; abrupt ends would cost about as much again. Real gates also make softer walls than the model's. Walls 50 meV high would lower E₁ from 6.2 to about 4.1 meV and E₂ from 24.9 to about 16.2 meV; one mode remains open, so the ideal conductance at 4 K hardly changes. Nonparabolicity, estimated with a gap of 1.5 eV, lowers E₁ by about 0.02 meV if only the motion across the channel is counted. Confinement perpendicular to the electron gas, with a kinetic energy of roughly 10 meV, raises this to about 0.1 meV, still small beside μ − E₁. At 300 K the assumption of free passage fails: a rough mobility of 8000 cm²/Vs and the mean speed of a dilute gas give λ of roughly 130 nm and T of roughly 0.6. Applied to all modes alike, this leaves about 0.6 × 2e²/h. That is a low estimate, because fast electrons carry more of the current than their share of the density. Weighting the speed by the flow raises λ to about 200 nm, and taking λ = 2vτ separately at each energy gives about 0.7 × 2e²/h. These values at 300 K also depend on the hard walls: with walls 50 meV high, the three bound modes alone would raise the last one to about 0.9 × 2e²/h. All of them also keep μ at 11.0 meV. If instead the wide gas, taken as a single two-dimensional subband, kept its 4 K density, μ would fall to about 16 meV below the channel floor at 300 K, and the hard-wall value of 0.7 would drop to about 0.3 × 2e²/h. Interactions between electrons are not included in any of these figures. They can matter near the opening of a mode, where the electrons are slow and few.

For channel design, the result has a definite scope. In an open ballistic mode at fixed μ − E_n, a lighter mass brings no gain in conductance. At small bias the mass can still act through the mode edges, through reflection and tunnelling when μ lies within about ħω of an edge, through the density when that is held fixed and the mode is not filled many k_BT deep, and through scattering when λ is not much longer than the channel. At a bias large enough to empty the left-movers, a fixed density makes the mass matter even in a deeply filled mode: then n = k_S/π, with k_S the largest occupied wave number, and the current saturates at (2e/h)ħ²π²n²/(2m), in proportion to 1/m. Most of the computed values are collected in the numerical output below.

Values computed for the example and the checks

```
Conductance / (2e^2/h): sum over k states | formula
  parabola, mass 0.067, open: 1.0000 | 1.0000
  parabola, mass 1, open: 1.0000 | 1.0000
  parabola, mass 1, partly open: 0.6225 | 0.6225
  nonparabolic band, open: 1.0000 | 1.0000
  cosine band, mu near its top: 0.7310 | 0.7311
  double minimum, mu below hump: 2.0000 | 2.0000
  double minimum, mu above hump: 1.0000 | 1.0000
Evolved chain, current / (bias/h) per spin: evolution | formula
  hopping 1: 1.0000 | 1.0000
  hopping 0.5 (double mass): 1.0000 | 1.0000
  hopping 1, impurity 1: 0.6968 | 0.6968
2e^2/h = 77.4809 uS, h/(2e^2) = 12906.40 ohm
Width 30 nm, length 100 nm, mu 11.0 meV, T 4 K, kT 0.3447 meV, bias 0.1 mV
Mass 0.067 m0: edges E1..E3 = 6.24, 24.94, 56.12 meV; open modes 1
  mode 1: mu-E = 4.76 meV, v = 1.582e5 m/s, g = 0.00306 /(meV nm)
    excess electrons 0.3058 per um, current 7.748 nA
  ideal G at 4 K = 1.0000 x 2e^2/h
  ideal G at 300 K = 1.0981 x 2e^2/h
Mass 0.201 m0: edges E1..E3 = 2.08, 8.31, 18.71 meV; open modes 2
  mode 1: mu-E = 8.92 meV, v = 1.250e5 m/s, g = 0.00387 /(meV nm)
    excess electrons 0.3870 per um, current 7.748 nA
  mode 2: mu-E = 2.69 meV, v = 0.686e5 m/s, g = 0.00705 /(meV nm)
    excess electrons 0.7055 per um, current 7.748 nA
  ideal G at 4 K = 1.9996 x 2e^2/h
  ideal G at 300 K = 2.1233 x 2e^2/h
Neglected effects:
  smooth constriction, mass 0.067, mode 1: hbar*omega_x 2.38 meV, reflection 3.5e-06
  smooth constriction, mass 0.201, mode 1: hbar*omega_x 0.79 meV, reflection 2.2e-31
  smooth constriction, mass 0.201, mode 2: hbar*omega_x 1.59 meV, reflection 2.4e-05
  4 K: mobility 1e+06 cm2/Vs, tau 38.1 ps, path 12.0 um, transmission 0.9918
  300 K: mobility 8000 cm2/Vs, tau 0.305 ps, mean speed 2.08e5 m/s
    path 127 nm, transmission 0.56, G about 0.61 x 2e^2/h
  wide gas: density 3.08e+11 cm^-2, 20.3 ohm per square, 5 squares in series
  4 K with backscattering and series part: 0.9841 x 2e^2/h
  nonparabolicity (gap 1.5 eV, alpha 0.58 /eV): E1 falls by 0.022 meV
  walls 50 meV high: E1 4.14, E2 16.24 meV, open modes 1
```
